# Alloy composition and relaxation from one asymmetric reciprocal-space map, part 1

(Sections cited here and not found follow in the second part.)

## First half: from peak position to composition and relaxation

### The form fixed by symmetry and scale

A cubic alloy layer grown on a (001) substrate and strained equally along every in-plane direction keeps its fourfold axis along the surface normal. Its cell is then tetragonal and has two lengths: the in-plane spacing $a_\parallel$ and the normal spacing $a_\perp$. Both are given here as edges of the conventional cell. The same alloy free of stress would be cubic, with a single spacing $a_0$.

For given elastic properties, $a_0$ must follow from $a_\parallel$ and $a_\perp$. If both lengths are multiplied by one factor, $a_0$ is multiplied by that factor too, so

$$
a_0=a_\parallel\,g\!\left(\frac{a_\perp}{a_\parallel}\right),\qquad g(1)=1 .
$$

The second condition says that a layer whose cell is still cubic is unstrained; a free surface excludes hydrostatic stress. The distortion is small, so $g$ may be expanded to first order, $g\simeq 1+w(a_\perp/a_\parallel-1)$. This gives

$$
a_0=w\,a_\perp+(1-w)\,a_\parallel .
$$

The unstrained spacing is thus a weighted mean of the two measured ones. The weight $w$ is a pure number, so it can depend on the elastic stiffnesses through their ratios alone. A cubic crystal has three stiffnesses, $C_{11}$, $C_{12}$ and $C_{44}$. The last one governs shear of the cube axes, which is absent in this strain state, so $w$ is a function of $C_{12}/C_{11}$.

The relaxation $R$ measures how far the layer has moved from the in-plane spacing $a_s$ of the substrate towards its own spacing. It is linear in $a_\parallel$, is zero at $a_\parallel=a_s$ and is one at $a_\parallel=a_0$. Hence

$$
R=\frac{a_\parallel-a_s}{a_0-a_s}. \tag{1}
$$

What remains is to read the two spacings from a diffraction peak, to find $w$, and to connect $a_0$ with the composition $x$.

### Conditions of validity

The substrate is thick and unstrained, with known $a_s$. The layer surface is free of traction, and elasticity is linear. The layer has uniform composition and strain, or the peak stands for an average over it. The tilt of the layer's (001) planes against those of the substrate is known. This last condition is essential: an asymmetric peak supplies two coordinates, whereas two spacings and an unknown tilt make three unknowns. A symmetric 004 map taken at the same azimuth supplies the missing number.

### Reciprocal-lattice coordinates

Let the cell vectors be $a_\parallel\hat{\mathbf e}_1$, $a_\parallel\hat{\mathbf e}_2$ and $a_\perp\hat{\mathbf z}$. The Laue conditions require the scattering vector $\mathbf Q$ to have scalar products $2\pi h$, $2\pi k_M$ and $2\pi l$ with these three vectors. Here $h,k_M,l$ are the Miller indices; the subscript separates the second index from the wave number $k$. Therefore

$$
\mathbf Q=2\pi\left(\frac{h}{a_\parallel},\frac{k_M}{a_\parallel},\frac{l}{a_\perp}\right).
$$

Take $\hat{\mathbf x}$ along the in-plane part of $\mathbf Q$. The length of that part gives the first coordinate:

$$
Q_x=\frac{2\pi H}{a_\parallel},\qquad H=\sqrt{h^2+k_M^2},\qquad Q_z=\frac{2\pi l}{a_\perp}. \tag{2}
$$

For the 224 reflection, $\hat{\mathbf x}$ is along [110], $H=2\sqrt2$ and $l=4$.

Equation (2) treats the peak as a lattice point. This was tested on a finite crystal. The scattered amplitude of $6\times6\times6$ strained diamond-structure cells was summed atom by atom, using the example layer found below. The maximum of its intensity agreed with (2) to better than $5\times10^{-4}\ \mathrm{nm^{-1}}$ in both coordinates.

### From goniometer angles to spacings

Let $\omega$ be the angle between the incident beam and the surface, and $2\theta$ the angle between the incident and diffracted beams. The surface is taken to be parallel to the substrate's (001) planes, so any miscut of the wafer is neglected. The wave number is $k=2\pi/\lambda$, where $\lambda$ is the wavelength. The beam travels towards $-\hat{\mathbf x}$ and down into the layer. It leaves upwards at the angle $2\theta-\omega$ to the surface. In $(x,z)$ components,

$$
\mathbf k_{\rm in}=-k(\cos\omega,\ \sin\omega),
$$

$$
\mathbf k_{\rm out}=k(-\cos(2\theta-\omega),\ \sin(2\theta-\omega)).
$$

Their scalar product is $k^2[\cos\omega\cos(2\theta-\omega)-\sin\omega\sin(2\theta-\omega)]=k^2\cos2\theta$, as it should be. Subtraction gives

$$
\begin{aligned}
Q_x^{\rm lab}&=k[\cos\omega-\cos(2\theta-\omega)]=2k\sin\theta\,\sin(\theta-\omega),\\
Q_z^{\rm lab}&=k[\sin\omega+\sin(2\theta-\omega)]=2k\sin\theta\,\cos(\theta-\omega).
\end{aligned}
$$

The second form on each line uses the sum-to-product identities. The half-sum of the two angles is $\theta$ and their half-difference is $\theta-\omega$. The scattering vector therefore has length $Q=2k\sin\theta$ and lies at the angle $\theta-\omega$ from the normal. This angle is positive at grazing incidence, where $\omega<\theta$.

The zero of $\omega$ is set so that the substrate's 004 peak has $\omega=\theta$; the laboratory normal is then the substrate's [001] axis. Let the layer's [001] axis be turned by $\tau$ towards $+\hat{\mathbf x}$, within the diffraction plane. Every scattering vector of the layer in this plane turns by the same angle. A small tilt out of the plane is neglected: by mirror symmetry its effect on the measured angles does not depend on its sign, so it has no first-order part. For its 004 reflection the untilted angle from the normal is zero, hence

$$
\tau=\theta_{004}-\omega_{004}.
$$

For the asymmetric reflection, the angle $\phi$ in the layer's own axes is what remains after subtracting the tilt:

$$
\phi=\theta-\omega-\tau. \tag{3}
$$

In these axes $Q_x=Q\sin\phi$ and $Q_z=Q\cos\phi$. Equation (2) then gives

$$
a_\parallel=\frac{2\pi H}{2k\sin\theta\,\sin\phi},\qquad
a_\perp=\frac{2\pi l}{2k\sin\theta\,\cos\phi}. \tag{4}
$$

### Example: the two spacings

The example is a partly relaxed $\mathrm{Si}_{1-x}\mathrm{Ge}_x$ layer on Si(001), mapped at 224 with Cu K$\alpha_1$ radiation, $\lambda=0.1540593$ nm. The layer's peak position is chosen as $2\theta=86.60^\circ$ and $\omega=7.82^\circ$, with a tilt of $0.04^\circ$. The unstrained substrate peak lies at $88.028^\circ$ and $8.750^\circ$.

Half the detector angle is $\theta=43.30^\circ$, so $\phi=43.30^\circ-7.82^\circ-0.04^\circ=35.44^\circ$. The wave number is $k=40.784\ \mathrm{nm^{-1}}$ and

$$
Q=2(40.784)\sin43.30^\circ=55.94\ \mathrm{nm^{-1}} .
$$

Its components are $Q_x=32.4375\ \mathrm{nm^{-1}}$ and $Q_z=45.5765\ \mathrm{nm^{-1}}$. Hence

$$
a_\parallel=\frac{2\pi(2.82843)}{32.4375}=0.54787\ \mathrm{nm},\qquad
a_\perp=\frac{8\pi}{45.5765}=0.55144\ \mathrm{nm}.
$$

The cell is taller than it is wide, so the layer is compressed in its plane.

### The elastic weight

Strains are taken relative to the unstrained alloy:

$$
\varepsilon_\parallel=\frac{a_\parallel-a_0}{a_0},\qquad
\varepsilon_\perp=\frac{a_\perp-a_0}{a_0}.
$$

A free surface carries no traction. The shear tractions are $2C_{44}\varepsilon_{xz}$ and $2C_{44}\varepsilon_{yz}$, so both shear strains vanish. The normal traction must vanish as well:

$$
\sigma_{zz}=C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0 .
$$

The factor 2 counts the two equal in-plane strains. With

$$
D=\frac{2C_{12}}{C_{11}}
$$

this reads $\varepsilon_\perp=-D\varepsilon_\parallel$: compression in the plane pushes the cell up along the normal. Multiplication by $a_0$ gives $a_\perp-a_0=-D(a_\parallel-a_0)$. Collecting the terms in $a_0$,

$$
a_0=\frac{a_\perp+D\,a_\parallel}{1+D}. \tag{5}
$$

This is the weighted mean anticipated above, with $w=1/(1+D)=C_{11}/(C_{11}+2C_{12})$. If $C_{12}$ were zero, the normal spacing would not respond to in-plane strain, and $a_0=a_\perp$. For a fully relaxed layer the two spacings coincide and the weight is immaterial.

### Vegard's law and the equation for composition

Let $a_A$ be the spacing of the pure component A and $\Delta=a_B-a_A$ the difference between the two end members. Vegard's law is

$$
a_0(x)=a_A+\Delta x .
$$

The stiffnesses also depend on $x$, so (5) alone is not yet an explicit answer. Multiply it by $C_{11}(1+D)=C_{11}+2C_{12}$ and bring everything to one side:

$$
C_{11}(x)\,[a_0(x)-a_\perp]+2C_{12}(x)\,[a_0(x)-a_\parallel]=0. \tag{6}
$$

Interpolate the stiffnesses linearly, $C_{11}=c_0+c_1x$ and $2C_{12}=d_0+d_1x$. Equation (6) becomes

$$
\begin{aligned}
&(a_A+\Delta x)[(c_0+d_0)+(c_1+d_1)x]\\
&\quad-(c_0+c_1x)a_\perp-(d_0+d_1x)a_\parallel=0 .
\end{aligned}
$$

Sorting by powers of $x$ gives $q_2x^2+q_1x+q_0=0$ with

$$
\begin{aligned}
q_2&=\Delta(c_1+d_1),\\
q_1&=\Delta(c_0+d_0)+a_A(c_1+d_1)-c_1a_\perp-d_1a_\parallel,\\
q_0&=(c_0+d_0)a_A-c_0a_\perp-d_0a_\parallel .
\end{aligned} \tag{7}
$$

If the stiffnesses hardly vary, $q_2$ is small and one root runs off to large values. The other tends to $-q_0/q_1$ and is the physical one. For $q_1>0$ it is $x=(-q_1+\sqrt{q_1^2-4q_2q_0})/(2q_2)$. This form subtracts nearly equal numbers and then divides by a small one. Multiplying numerator and denominator by $q_1+\sqrt{q_1^2-4q_2q_0}$ turns the numerator into $-4q_2q_0$, and $q_2$ cancels:

$$
x=\frac{-2q_0}{q_1+\sqrt{q_1^2-4q_2q_0}}. \tag{8}
$$

If the end members are labelled so that $\Delta<0$, all three coefficients should first be multiplied by $-1$; this makes $q_1$ positive in the usual case of weakly varying stiffness.

### Example: composition and relaxation

Here A is silicon, so $a_A=a_s=0.543102$ nm. The Ge spacing is taken as $0.5658$ nm, which gives $\Delta=0.022698$ nm. The stiffnesses are $C_{11}=166$ and $C_{12}=64$ GPa for Si, and 129 and 48 GPa for Ge. The Ge spacing and all the stiffnesses are rough typical values. Thus $c_0=166$, $c_1=-37$, $d_0=128$ and $d_1=-32$ GPa. Equation (7) gives, in GPa nm,

$$
q_2=-1.566,\qquad q_1=7.134,\qquad q_0=-1.995 .
$$

The square root in (8) is $\sqrt{50.90-12.50}=6.197$, so

$$
x=\frac{3.989}{7.134+6.197}=0.299 .
$$

The product of the two roots is $q_0/q_2$, which puts the second root at 4.256, far outside the range of compositions. Its origin is visible in (6). The sum $C_{11}+2C_{12}=294-69x$ GPa, extrapolated linearly, vanishes at $x=4.26$. Close to that point (6) can be satisfied without $a_0$ being the physical mean of the spacings.

At $x=0.299$ the stiffness ratio is $D=0.7644$, and (5) gives

$$
a_0=\frac{0.551441+0.7644(0.547871)}{1.7644}=0.54989\ \mathrm{nm}.
$$

The mismatch length is $a_0-a_s=0.006792$ nm, and (1) yields

$$
R=\frac{0.547871-0.543102}{0.006792}=0.702 .
$$

With these inputs and the straight-line Vegard law, the layer contains 29.9 percent Ge and is 70 percent relaxed. The second half shows that a bowed alloy law raises this composition by 2.6 percentage points. The layer's remaining strains are $\varepsilon_\parallel=-0.368$ percent and $\varepsilon_\perp=+0.281$ percent, and their ratio is $-D$.

The complete chain was tested in reverse. Layers with $x$ from 0.1 to 0.9 and $R$ from 0 to 1.05 were built from the full stiffness tensor. Their 224 and 335 peaks were located numerically on the Ewald sphere, with tilts of $-2$, 0 and $+2$ mrad. Equations (3), (4), (8) and (1) returned $x$ and $R$ with a largest error of about $10^{-13}$.

### Why the normal spacing alone is not enough

A symmetric reflection yields $a_\perp$ but not $a_\parallel$. If the layer is assumed fully strained, $a_\parallel=a_s$, and (5) becomes $a_0-a_s=(a_\perp-a_s)/(1+D)$. If it is assumed fully relaxed, $a_0=a_\perp$. For the example, $a_\perp-a_s=0.008339$ nm. The first reading gives $x=0.208$ and the second $x=0.367$. The in-plane spacing removes this ambiguity.

## Second half: uniqueness, errors and neglected effects

### Symbols and results carried over

The layer has in-plane spacing $a_\parallel$, normal spacing $a_\perp$ and unstrained spacing $a_0(x)=a_A+\Delta x$. The substrate spacing is $a_s$, and $f=a_0-a_s$ is the mismatch length. With $D=2C_{12}/C_{11}$,

$$
a_0=\frac{a_\perp+Da_\parallel}{1+D},\qquad R=\frac{a_\parallel-a_s}{f}.
$$

The scattering vector has components $Q_x=2\pi H/a_\parallel$ and $Q_z=2\pi l/a_\perp$, length $Q=2k\sin\theta$, and angle $\phi=\theta-\omega-\tau$ from the layer normal. Here $k$ is the wave number, $\omega$ the incidence angle and $\tau$ the layer tilt. The SiGe example has $a_\parallel=0.547871$ nm, $a_\perp=0.551441$ nm, $\Delta=0.022698$ nm, $f=0.006792$ nm, $D=0.7644$, $x=0.299$ and $R=0.702$. Its angles are $\theta=43.30^\circ$ and $\phi=35.44^\circ$.

### One composition for each pair of spacings

Define the balance

$$
G(x)=a_0(x)-\frac{a_\perp+D(x)a_\parallel}{1+D(x)} .
$$

The composition is its zero. With the measured spacings held fixed, the derivative of the fraction with respect to $D$ is

$$
\frac{a_\parallel(1+D)-(a_\perp+Da_\parallel)}{(1+D)^2}=\frac{a_\parallel-a_\perp}{(1+D)^2}.
$$

Writing $D'=dD/dx$, the chain rule gives

$$
G'(x)=\Delta-\frac{D'(a_\parallel-a_\perp)}{(1+D)^2}. \tag{9}
$$

For $\Delta>0$, there is one composition between 0 and 1 if $G'$ is positive throughout that range, $G(0)\le0$ and $G(1)\ge0$. In the example $D'=-0.024$ at the solution, and the smallest $G'$ over the range is $0.998\,\Delta$. The end-point signs are also right, so the solution is unique. If $G(0)$ and $G(1)$ have the same sign, a monotonic balance has no zero in the range. The peak, the tilt or the assumed material system should then be questioned.

An asymmetric peak, corrected for the layer tilt, has given both spacings and from them the composition and relaxation, and the composition found for the example is the only one between 0 and 1. It remains to see when both quantities can be resolved, how angular errors affect them, and how much the neglected effects matter.
